**Thermodynamic factor above one with positive excess Gibbs energy**

The program studies a binary solution with \(G^{\rm ex}=x(1-x)[L_0+L_1(1-2x)]\), where \(x\) is the mole fraction of B, \(L_0=RT\) and \(L_1=0.5RT\). It obtains the thermodynamic factor \(\Phi=d\ln a_B/d\ln x\) by numerical differentiation of the extensive Gibbs energy and asserts agreement with \(\Phi=1+x(1-x)(6x-5)\). It also asserts that \(G^{\rm ex}\) is positive on a grid of interior compositions and that, at the sampled compositions, \(\Phi\) exceeds one only above \(x=5/6\). Further assertions cover the activity coefficients, the range of \(L_1/L_0\) that permits the effect, and the integral relations between \(\Phi\) and \(G^{\rm ex}\), the last also for a non-polynomial excess energy. Interdiffusion coefficients are computed from chemical-potential gradients and compared with the derived formulas, with and without the vacancy-wind correction. The output shows \(\Phi\) between 0.328 and 1.038, with a composition average of 0.667. It also shows that an added term \(L_2=0.1RT\), which changes \(G^{\rm ex}\) by at most 66 J/mol, is enough to remove the region with \(\Phi>1\).

## Check in Python

```python
"""
Result under test: a binary solution can have positive excess Gibbs energy at
every composition and still have a thermodynamic factor above one.
  x = mole fraction of B, 1-x = mole fraction of A
  g = G_excess/(R T) = x(1-x)[l0 + l1(1-2x)], l0 = L0/RT = 1, l1 = L1/RT = 0.5
  Phi = d ln(activity of B)/d ln x = 1 + x(1-x)(6x-5) for these values
Reference values come from numerical derivatives of the extensive Gibbs energy.
Diffusion fluxes are driven by gradients of the chemical potentials.
"""
import numpy as np
import mpmath as mp
from numpy.polynomial import Polynomial
from scipy.constants import R
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

mp.mp.dps = 20
l0, l1 = 1.0, 0.5
temperature = 1273.0                 # K
RT = R * temperature / 1000.0        # kJ/mol
tracer_A, tracer_B = 1.0e-10, 0.5e-10  # cm2/s, local values
anneal_hours = 100.0
fcc_correlation = 0.7815             # tracer correlation factor, fcc vacancies
end_to_end_ratio = 100.0             # assumed change of tracer diffusivity


def g_sub(x):
    return x * (1 - x) * (l0 + l1 * (1 - 2 * x))


def g_regular(x):
    return l0 * x * (1 - x)


def g_other(x):
    """A non-polynomial excess energy, to test the general identities."""
    return 0.6 * x * (1 - x) * mp.exp(1.3 * x)


def total_gibbs(n_A, n_B, g):
    n = n_A + n_B
    return n_A * mp.log(n_A / n) + n_B * mp.log(n_B / n) + n * g(n_B / n)


def potentials(x, g):
    """Chemical potentials over RT, from the extensive Gibbs energy."""
    x = mp.mpf(x)
    mu_A = mp.diff(lambda n: total_gibbs(n, x, g), 1 - x)
    mu_B = mp.diff(lambda n: total_gibbs(1 - x, n, g), x)
    return mu_A, mu_B


def log_gammas(x, g):
    mu_A, mu_B = potentials(x, g)
    return float(mu_A - mp.log(1 - mp.mpf(x))), float(mu_B - mp.log(mp.mpf(x)))


def factor(x, g, species="B"):
    """Thermodynamic factor from its definition."""
    x = mp.mpf(x)
    if species == "B":
        return float(x * mp.diff(lambda y: potentials(y, g)[1], x))
    return float(-(1 - x) * mp.diff(lambda y: potentials(y, g)[0], x))


def factor_formula(x):
    return 1 + x * (1 - x) * (6 * x - 5)


# Factor and activity coefficients: definition against derived formulas
for x in np.linspace(0.03, 0.97, 15):
    phi_B, phi_A = factor(x, g_sub), factor(x, g_sub, "A")
    assert abs(phi_B - phi_A) < 1e-9
    assert abs(phi_B - factor_formula(x)) < 1e-9
    assert abs(factor(x, g_regular) - (1 - 2 * l0 * x * (1 - x))) < 1e-9
    ln_A, ln_B = log_gammas(x, g_sub)
    assert abs(ln_A - x**2 * (2.5 - 2 * x)) < 1e-9
    assert abs(ln_B - (1 - x)**2 * (1.5 - 2 * x)) < 1e-9

# Positive excess energy, and a factor above one only beyond x = 5/6
grid = np.linspace(0.001, 0.999, 999)
assert np.all(g_sub(grid) > 0)
for x in np.linspace(0.01, 0.99, 50):
    assert (factor(x, g_sub) > 1) == (x > 5 / 6)

# Extrema of the factor and the peak of gamma_A, found numerically
options = {"xatol": 1e-9}
high = minimize_scalar(lambda x: -factor(x, g_sub), bounds=(0.8, 0.99),
                       method="bounded", options=options)
low = minimize_scalar(lambda x: factor(x, g_sub), bounds=(0.1, 0.6),
                      method="bounded", options=options)
peak = minimize_scalar(lambda x: -log_gammas(x, g_sub)[0], bounds=(0.6, 0.99),
                       method="bounded", options=options)
x_high, x_low = (11 + np.sqrt(31)) / 18, (11 - np.sqrt(31)) / 18
assert abs(high.x - x_high) < 1e-5 and abs(low.x - x_low) < 1e-5
assert abs(peak.x - 5 / 6) < 1e-5
phi_high, phi_low = -high.fun, low.fun
assert phi_low > 0

# Range of L1/L0 with positive excess energy and a factor above one
X = Polynomial([0, 1])


def excess_polynomial(a0, a1, a2=0.0):
    odd = 1 - 2 * X
    return X * (1 - X) * (a0 + a1 * odd + a2 * odd**2)


for ratio in np.arange(-1.45, 1.5, 0.1):
    poly = excess_polynomial(1.0, ratio)
    both = np.all(poly(grid) > 0) and np.any(poly.deriv(2)(grid) > 0)
    assert both == (1 / 3 < abs(ratio) < 1)

# General identities: average of the factor, and excess energy from the factor
for g in (g_sub, g_other):
    mean_shift = quad(lambda y: factor(y, g) - 1, 0, 1)[0]
    area = quad(lambda y: float(g(y)), 0, 1)[0]
    assert abs(mean_shift + 2 * area) < 1e-8
    for x in (0.2, 0.7):
        left = quad(lambda y: (1 - factor(y, g)) / (1 - y), 0, x)[0]
        right = quad(lambda y: (1 - factor(y, g)) / y, x, 1)[0]
        assert abs((1 - x) * left + x * right - float(g(x))) < 1e-8
mean_phi = 1 + quad(lambda y: factor(y, g_sub) - 1, 0, 1)[0]

# Dilute A in B: initial slope of ln gamma_A with the mole fraction of A
small = 1e-5
slope_A = (log_gammas(1 - 2 * small, g_sub)[0]
           - log_gammas(1 - small, g_sub)[0]) / small
assert abs(slope_A - (6 * l1 - 2 * l0)) < 1e-3


def interdiffusion(x, g, wind):
    """Interdiffusion coefficient from fluxes J = -L grad(mu), in cm2/s."""
    weights = np.array([(1 - x) * tracer_A, x * tracer_B])
    k = (1 - fcc_correlation) / fcc_correlation if wind else 0.0
    mobility = np.diag(weights) + k * np.outer(weights, weights) / weights.sum()
    step = 1e-5
    upper, lower = potentials(x + step, g), potentials(x - step, g)
    gradient = np.array([float((u - v) / (2 * step))
                         for u, v in zip(upper, lower)])
    flux_A, flux_B = -mobility @ gradient
    return -((1 - x) * flux_B - x * flux_A)


def wind_formula(x):
    k = (1 - fcc_correlation) / fcc_correlation
    top = x * (1 - x) * (tracer_A - tracer_B)**2
    return 1 + k * top / (((1 - x) * tracer_A + x * tracer_B)
                          * (x * tracer_A + (1 - x) * tracer_B))


for x in (0.3, 0.6, x_high):
    darken = (x * tracer_A + (1 - x) * tracer_B) * factor_formula(x)
    plain = interdiffusion(x, g_sub, False)
    assert abs(plain / darken - 1) < 1e-6
    assert abs(interdiffusion(x, g_sub, True) / plain - wind_formula(x)) < 1e-6

D_ideal = interdiffusion(x_high, lambda x: 0 * x, False)
D_regular = interdiffusion(x_high, g_regular, False)
D_sub = interdiffusion(x_high, g_sub, False)
D_wind = interdiffusion(x_high, g_sub, True)
assert D_regular < D_ideal < D_sub

# Stability on cooling with L0 and L1 constant in J/mol
T_unstable = temperature * (1 - phi_low)


def convex_at(T):
    energy = (grid * np.log(grid) + (1 - grid) * np.log(1 - grid)
              + g_sub(grid) * temperature / T)
    return bool(np.all(np.diff(energy, 2) > 0))


assert convex_at(temperature)
assert convex_at(1.01 * T_unstable) and not convex_at(0.99 * T_unstable)

# Size of a neglected L2 term that removes the window
l2_limit = (6 * l1 - 2 * l0) / 10
fine = np.linspace(0.0001, 0.9999, 9999)
for scale, survives in ((0.9, True), (1.1, False)):
    poly = excess_polynomial(l0, l1, scale * l2_limit)
    assert np.all(poly(fine) > 0)
    assert bool(np.any(poly.deriv(2)(fine) > 0)) == survives
change = excess_polynomial(0.0, 0.0, l2_limit)(fine).max() * RT * 1000
window_ratio = end_to_end_ratio**(1 - 5 / 6)


def length_um(D):
    return np.sqrt(D * anneal_hours * 3600) * 1e4


print(f"Temperature: {temperature:.0f} K")
print(f"RT = L0: {RT:.3f} kJ/mol")
print(f"L1: {l1 * RT:.3f} kJ/mol")
print("x_B     Gex(kJ/mol)  ln gamma_A  ln gamma_B  Phi")
for x in (0.1, x_low, 0.5, 0.75, 0.8, 5 / 6, 0.9, x_high, 0.98):
    a, b = log_gammas(x, g_sub)
    print(f"{x:.4f}  {g_sub(x) * RT:9.4f}  {a:10.4f}  {b:10.4f}"
          f"  {factor(x, g_sub):8.4f}")
print(f"Minimum Phi: {phi_low:.4f} at x_B = {low.x:.4f}")
print(f"Maximum Phi: {phi_high:.4f} at x_B = {high.x:.4f}")
print(f"Peak of ln gamma_A: {-peak.fun:.4f} at x_B = {peak.x:.4f}")
print(f"Slope d ln gamma_A/d x_A at x_A -> 0: {slope_A:.3f}")
print(f"Composition average of Phi: {mean_phi:.4f}")
print(f"Phi at that maximum if L1 = 0: {factor(x_high, g_regular):.4f}")
print(f"Tracer diffusivity of A: {tracer_A:.2e} cm2/s")
print(f"Tracer diffusivity of B: {tracer_B:.2e} cm2/s")
print("Interdiffusion coefficient at the maximum of Phi:")
print(f"  ideal solution: {D_ideal:.4e} cm2/s")
print(f"  regular solution, same L0: {D_regular:.4e} cm2/s")
print(f"  subregular solution: {D_sub:.4e} cm2/s")
print(f"  subregular over regular: {D_sub / D_regular:.4f}")
print(f"Annealing time: {anneal_hours:.0f} h")
print(f"Length sqrt(D t), ideal: {length_um(D_ideal):.2f} um")
print(f"Length sqrt(D t), regular: {length_um(D_regular):.2f} um")
print(f"Length sqrt(D t), subregular: {length_um(D_sub):.2f} um")
print(f"fcc tracer correlation factor: {fcc_correlation:.4f}")
print(f"Neglected vacancy-wind factor: {D_wind / D_sub:.4f}")
print(f"Assumed end-to-end tracer ratio: {end_to_end_ratio:.0f}")
print(f"Tracer ratio across the window: {window_ratio:.3f}")
print(f"Instability starts on cooling at: {T_unstable:.1f} K")
print(f"L2/RT that removes the window: {l2_limit:.3f}")
print(f"That L2: {l2_limit * RT:.3f} kJ/mol")
print(f"Largest change of Gex from that L2: {change:.1f} J/mol")
print("finished without a failed check")
```

Running it gives:

```
Temperature: 1273 K
RT = L0: 10.584 kJ/mol
L1: 5.292 kJ/mol
x_B     Gex(kJ/mol)  ln gamma_A  ln gamma_B  Phi
0.1000     1.3336      0.0230      1.0530    0.6040
0.3018     2.6723      0.1727      0.4370    0.3280
0.5000     2.6461      0.3750      0.1250    0.5000
0.7500     1.4884      0.5625      0.0000    0.9062
0.8000     1.1854      0.5760     -0.0040    0.9680
0.8333     0.9800      0.5787     -0.0046    1.0000
0.9000     0.5716      0.5670     -0.0030    1.0360
0.9204     0.4493      0.5584     -0.0022    1.0383
0.9800     0.1079      0.5186     -0.0002    1.0172
Minimum Phi: 0.3280 at x_B = 0.3018
Maximum Phi: 1.0383 at x_B = 0.9204
Peak of ln gamma_A: 0.5787 at x_B = 0.8333
Slope d ln gamma_A/d x_A at x_A -> 0: 1.000
Composition average of Phi: 0.6667
Phi at that maximum if L1 = 0: 0.8535
Tracer diffusivity of A: 1.00e-10 cm2/s
Tracer diffusivity of B: 5.00e-11 cm2/s
Interdiffusion coefficient at the maximum of Phi:
  ideal solution: 9.6022e-11 cm2/s
  regular solution, same L0: 8.1957e-11 cm2/s
  subregular solution: 9.9697e-11 cm2/s
  subregular over regular: 1.2165
Annealing time: 100 h
Length sqrt(D t), ideal: 58.79 um
Length sqrt(D t), regular: 54.32 um
Length sqrt(D t), subregular: 59.91 um
fcc tracer correlation factor: 0.7815
Neglected vacancy-wind factor: 1.0099
Assumed end-to-end tracer ratio: 100
Tracer ratio across the window: 2.154
Instability starts on cooling at: 855.5 K
L2/RT that removes the window: 0.100
That L2: 1.058 kJ/mol
Largest change of Gex from that L2: 66.2 J/mol
finished without a failed check
```
